# Convergence of core photoemission spectra with a discretized DMFT bath: a numerical check

```python
# Core photoemission of a one-orbital Anderson impurity with a discretized DMFT bath.
# H0 = -U/2 n_d + U n_up n_dn + sum eps_k n_k + sum V_k (d+ c_k + h.c.),  H1 = H0 - Q n_d
# G(z) = <g|(z + Eg - H1)^-1|g>, z = w + i*GAM, A = -Im G/pi, g = ground state of H0.
# Bethe lattice, half bandwidth D, t = D/2. Metal: U=0, Delta = semicircle of weight t^2.
# Mott insulator: semicircles of weight t^2/2 at +-U/2 (leading large-U DMFT solution).
# n = Gauss bath levels on each side of E_F; level = valence holes + conduction electrons <= K.
# Under test: Gauss error ~ rho^(-2n); Lanczos identity G-G_M = P_M <v|(z-H)^-1|v>;
# moments -Q<n_d>, Q^2 var(n_d); variational Eg(K); metal <level> ~ (4/pi^2) ln(1/eps_min).
import numpy as np
import scipy.sparse as sp
from itertools import combinations
from scipy.sparse.linalg import eigsh
from scipy.linalg import eigh_tridiagonal
from scipy.special import roots_legendre, beta
from scipy.constants import physical_constants

HA = physical_constants['Hartree energy in eV'][0]
D, GAM, U_INS, Q_INS, Q_MET = 1.0, 0.2, 4.0, 5.0, 1.0
T2 = D * D / 4
xl, wl = roots_legendre(600)

def measure(theta_max):  # normalized semicircle on x = D cos(theta), 0 < theta < theta_max
    th = 0.5 * theta_max * (xl + 1)
    return D * np.cos(th), 0.5 * theta_max * wl * (2 / np.pi) * np.sin(th) ** 2

def g_sc(x):
    return 2 * (x - np.sqrt(x - D) * np.sqrt(x + D)) / D ** 2

def gauss(x, w, n):
    B = np.zeros((n, len(x))); a = np.zeros(n); b = np.zeros(n)
    v = np.sqrt(w / w.sum())
    for m in range(n):
        B[m] = v
        r = x * v
        a[m] = v @ r
        for _ in range(2):
            r = r - B[:m + 1].T @ (B[:m + 1] @ r)
        b[m] = np.linalg.norm(r)
        v = r / b[m]
    e, S = eigh_tridiagonal(a, b[:-1])
    return e, w.sum() * S[0] ** 2

def bath_metal(n):
    e, w = gauss(*measure(np.pi / 2), n)
    return np.r_[-e, e], np.sqrt(T2 * np.r_[w, w])

def bath_ins(n, U):
    e, w = gauss(*measure(np.pi), n)
    return np.r_[e - U / 2, e + U / 2], np.sqrt(0.5 * T2 * np.r_[w, w])

def spin_strings(eps, V, q, K):  # bit 0 = d, 1..n valence, n+1..2n conduction; n+q electrons
    n = len(eps) // 2
    ref = ((1 << n) - 1) << 1
    S, E, off = [], [], [0]
    for lev in range(K + 1):
        nd = (q + lev) % 2
        e = (q - nd + lev) // 2
        h = lev - e
        if 0 <= e <= n and 0 <= h <= n:
            for hs in combinations(range(1, n + 1), h):
                base = (ref | nd) - sum(1 << k for k in hs)
                eh = eps[:n].sum() - sum(eps[k - 1] for k in hs)
                for es in combinations(range(n + 1, 2 * n + 1), e):
                    S.append(base + sum(1 << k for k in es))
                    E.append(eh + sum(eps[k - 1] for k in es))
        off.append(len(S))
    idx = {s: i for i, s in enumerate(S)}
    r, c, val = [], [], []
    for i, s in enumerate(S):
        if s & 1:
            for k in range(1, 2 * n + 1):
                if not (s >> k) & 1:
                    j = idx.get(s ^ 1 ^ (1 << k))
                    if j is not None:
                        r.append(j); c.append(i)
                        val.append(V[k - 1] * (-1) ** (s & ((1 << k) - 2)).bit_count())
    T = sp.csr_matrix((val, (r, c)), shape=(len(S), len(S)))
    return dict(S=S, idx=idx, E=np.array(E), off=off, T=(T + T.T).tocsr(),
                nd=np.array([s & 1 for s in S], float))

def sector(eps, V, U, K, q=(1, 0)):
    up, dn = spin_strings(eps, V, q[0], K), spin_strings(eps, V, q[1], K)
    sl = lambda s, i: slice(s['off'][i], s['off'][i + 1])
    sz = lambda s, i: s['off'][i + 1] - s['off'][i]
    start, dim, diag, nd, lev = {}, 0, [], [], []
    for i in range(K + 1):
        for j in range(K + 1 - i):
            if sz(up, i) and sz(dn, j):
                start[i, j] = dim
                dim += sz(up, i) * sz(dn, j)
                nu, nn = up['nd'][sl(up, i), None], dn['nd'][None, sl(dn, j)]
                e = up['E'][sl(up, i), None] + dn['E'][None, sl(dn, j)]
                diag.append((e - U / 2 * (nu + nn) + U * nu * nn).ravel())
                nd.append((nu + nn).ravel())
                lev.append(np.full(sz(up, i) * sz(dn, j), i + j))
    r, c, v = [], [], []
    for (i, j), s0 in start.items():
        if (i + 1, j) in start:
            m = sp.kron(up['T'][sl(up, i + 1), sl(up, i)], sp.identity(sz(dn, j)), format='coo')
            r.append(m.row + start[i + 1, j]); c.append(m.col + s0); v.append(m.data)
        if (i, j + 1) in start:
            m = sp.kron(sp.identity(sz(up, i)), dn['T'][sl(dn, j + 1), sl(dn, j)], format='coo')
            r.append(m.row + start[i, j + 1]); c.append(m.col + s0); v.append(m.data)
    L = sp.csr_matrix((np.concatenate(v), (np.concatenate(r), np.concatenate(c))), shape=(dim, dim))
    H = (L + L.T + sp.diags(np.concatenate(diag))).tocsr()
    return dict(H=H, nd=np.concatenate(nd), lev=np.concatenate(lev), start=start, up=up, dn=dn, dim=dim)

def ground(H):
    if H.shape[0] < 500:
        e, S = np.linalg.eigh(H.toarray())
        return e[0], S[:, 0]
    v0 = 1e-3 * np.random.default_rng(1).standard_normal(H.shape[0])
    v0[0] = 1.0
    e, S = eigsh(H, k=1, which='SA', v0=v0, ncv=40, tol=1e-12)
    return e[0], S[:, 0]

def lanczos(H, v, z, tol=1e-6, mmax=2500):
    nrm = v @ v
    v = v / np.sqrt(nrm); vp = np.zeros_like(v); b = 0.0
    P = np.ones_like(z); G = np.zeros_like(z); d = np.ones_like(z); al, be = [], []
    for m in range(mmax):
        w = H @ v - b * vp
        a = v @ w
        w -= a * v
        d = z - a - b * b / d
        G = G + P / d
        b = np.linalg.norm(w)
        P = P * (b / d) ** 2
        al.append(a); be.append(b)
        bound = nrm * np.abs(P) / np.abs(z.imag)
        if b < 1e-12:
            break
        vp, v = v, w / b
        if bound.max() < tol:
            break
    return dict(G=nrm * G, P=P, bound=bound, a=np.array(al), b=np.array(be), v=v)

def core(eps, V, U, Q, K, z):
    s = sector(eps, V, U, K)
    Eg, g = ground(s['H'])
    H1 = (s['H'] - sp.diags(Q * s['nd'] + Eg)).tocsr()
    r = lanczos(H1, g, z)
    assert r['bound'].max() < 1e-6
    nd = g ** 2 @ s['nd']
    r.update(Eg=Eg, g=g, H1=H1, dim=s['dim'], nd=nd, var=g ** 2 @ s['nd'] ** 2 - nd ** 2,
             plev=np.bincount(s['lev'], g ** 2), mean=g ** 2 @ s['lev'])
    return r

rel = lambda G, R: np.abs(G.imag - R.imag).max() / np.abs(R.imag).max()
row = lambda x, f='.2e': ' '.join(format(y, f) for y in x)
zi = np.linspace(-8, 0, 161) + 1j * GAM
zm = np.linspace(-3, 1, 161) + 1j * GAM
print(f"D = {D} eV, t^2 = {T2} eV^2, Gamma = {GAM} eV")
print(f"metal U = 0 eV, Q = {Q_MET} eV; insulator U = {U_INS} eV, Q = {Q_INS} eV")

# bath: self-consistency at U=0, quadrature nodes, moments, rate
xf, wf = measure(np.pi)
zt = np.array([0.3 + 0.2j, -1.4 + 0.2j])
Dq = T2 * (wf / (zt[:, None] - xf)).sum(1)
assert np.allclose(Dq, T2 / (zt - Dq), atol=1e-10) and np.allclose(Dq, T2 * g_sc(zt), atol=1e-10)
e, w = gauss(xf, wf, 10)
th = np.arange(10, 0, -1) * np.pi / 11
assert np.allclose(e, D * np.cos(th), atol=1e-11) and np.allclose(w, 2 / 11 * np.sin(th) ** 2, atol=1e-11)
e, w = gauss(*measure(np.pi / 2), 3)
mom_err = [abs(w @ e ** m - D ** m * beta((m + 1) / 2, 1.5) / np.pi) for m in range(7)]
assert max(mom_err[:6]) < 1e-12 and mom_err[6] > 1e-6
z0 = 1j * GAM
rho = abs(z0 / D + np.sqrt(z0 / D - 1) * np.sqrt(z0 / D + 1))
derr = []
for n in (10, 20):
    e, w = gauss(xf, wf, n)
    derr.append(abs((w / (z0 - e)).sum() - g_sc(z0)))
rate = np.log(derr[0] / derr[1]) / 10
assert abs(rate / (2 * np.log(rho)) - 1) < 0.02
print(f"half band n=3: moment errors m=5, m=6 = {mom_err[5]:.1e}, {mom_err[6]:.2e} eV^m")
print(f"rho = {rho:.4f}, 2 ln rho = {2*np.log(rho):.4f}, rate seen in Delta_n = {rate:.4f}")

# Jordan-Wigner construction, n=2
eps, V = bath_ins(2, U_INS)
low, Zs, I2 = sp.csr_matrix([[0., 1], [0, 0]]), sp.diags([1., -1]), sp.identity(2)
cs = []
for j in range(10):
    m = sp.identity(1)
    for k in range(10):
        m = sp.kron(m, Zs if k < j else low if k == j else I2, format='csr')
    cs.append(m)
num = [(c.T @ c).diagonal() for c in cs]
HJ = sp.diags(U_INS * num[0] * num[5] - U_INS / 2 * (num[0] + num[5]))
for o in (0, 5):
    for k in range(1, 5):
        hop = cs[o].T @ cs[o + k]
        HJ = HJ + sp.diags(eps[k - 1] * num[o + k]) + V[k - 1] * (hop + hop.T)
HJ = HJ.toarray()
nu, nn = sum(num[:5]), sum(num[5:])
levJ = sum(2 - num[o + 1] - num[o + 2] + num[o + 3] + num[o + 4] for o in (0, 5))
Sp = sum(cs[k].T @ cs[5 + k] for k in range(5))
Sz = (nu - nn) / 2
S2 = (Sp.T @ Sp + sp.diags(Sz * (Sz + 1))).toarray()
eall = np.linalg.eigvalsh(HJ)
for K in (2, 8):
    keep = np.where((nu == 3) & (nn == 2) & (levJ <= K))[0]
    PK = (levJ <= K).astype(float)
    assert np.abs(PK[:, None] * S2 - S2 * PK[None, :]).max() < 1e-12
    h0 = HJ[np.ix_(keep, keep)]
    e0, S0 = np.linalg.eigh(h0)
    e1, S1 = np.linalg.eigh(h0 - Q_INS * np.diag((num[0] + num[5])[keep]))
    GJ = ((S1.T @ S0[:, 0]) ** 2 / (zi[:, None] + e0[0] - e1)).sum(1)
    r = core(eps, V, U_INS, Q_INS, K, zi)
    assert r['dim'] == len(keep) and abs(r['Eg'] - e0[0]) < 1e-10
    assert np.abs(r['G'] - GJ).max() < 2e-6
    assert abs(S0[:, 0] @ S2[np.ix_(keep, keep)] @ S0[:, 0] - 0.75) < 1e-9
assert abs(eall[0] - r['Eg']) < 1e-9 and eall[1] - eall[0] < 1e-9 and eall[2] - eall[0] > 0.5
short = lanczos(r['H1'], r['g'], zi, tol=0.0, mmax=8)
eh, Sh = np.linalg.eigh(r['H1'].toarray())
gnext = ((Sh.T @ short['v']) ** 2 / (zi[:, None] - eh)).sum(1)
assert np.abs(GJ - short['G'] - short['P'] * gnext).max() < 1e-9
assert np.all(np.abs(GJ - short['G']) <= short['bound'] + 1e-12)
print(f"n=2 full, M=8: max error {np.abs(GJ-short['G']).max():.3f}, max bound {short['bound'].max():.3f} 1/eV")

# large-U self-consistency: t^2 G_d^<(z), spin averaged, against Delta^<(z)
def sc_defect(U, n=8, K=3, eta=0.5):
    eps, V = bath_ins(n, U)
    s = sector(eps, V, U, K)
    Eg, g = ground(s['H'])
    z = -U / 2 + np.linspace(-1.5, 1.5, 31) + 1j * eta
    G = np.zeros_like(z)
    for name, q in (('up', (0, 0)), ('dn', (1, -1))):
        f = sector(eps, V, U, K, q)
        phi = np.zeros(f['dim'])
        for (i, j), s0 in s['start'].items():
            l = i if name == 'up' else j
            old = s[name]['S'][s[name]['off'][l]:s[name]['off'][l + 1]]
            if not old[0] & 1:
                continue
            na = s['up']['off'][i + 1] - s['up']['off'][i]
            nb = s['dn']['off'][j + 1] - s['dn']['off'][j]
            pos = np.array([f[name]['idx'][x ^ 1] - f[name]['off'][l] for x in old])
            blk = g[s0:s0 + na * nb].reshape(na, nb)
            new = np.zeros((na, nb))
            if name == 'up':
                new[pos, :] = blk
            else:
                new[:, pos] = blk
            phi[f['start'][i, j]:f['start'][i, j] + na * nb] = new.ravel()
        rr = lanczos((Eg * sp.identity(f['dim']) - f['H']).tocsr(), phi, z)
        assert rr['bound'].max() < 1e-6
        G += 0.5 * rr['G']
    ref = 0.5 * T2 * g_sc(z + U / 2)
    return np.abs(T2 * G - ref).max() / np.abs(ref).max()

sc_big, sc_work = sc_defect(200.0), sc_defect(U_INS)
assert sc_big < 1e-2 and sc_work > sc_big
print(f"DMFT defect (eta=0.5 eV): U=200 eV {sc_big:.2e}, U={U_INS} eV {sc_work:.3f}")

# metal, U=0: determinants
xg, wg = roots_legendre(12)
tt = (np.arange(40)[:, None] * 2 + 1 + xg).ravel() * (16 / GAM / 80)
tw = np.tile(wg, 40) * (16 / GAM / 80)

def star(eps, V):
    h = np.diag(np.r_[0.0, eps])
    h[0, 1:] = V; h[1:, 0] = V
    return h

def dets(M, f):  # product over spins of det(M diag(f) M^T); spin down omits the last row
    N, L = M.shape
    A = ((M[None] * f[:, None, :]).reshape(-1, L) @ M.T.astype(complex)).reshape(-1, N, N)
    return np.linalg.det(A) * np.linalg.det(A[:, :-1, :-1])

def det_green(h0, Q, z):
    n = len(h0) // 2
    e0, C = np.linalg.eigh(h0)
    h1 = h0.copy(); h1[0, 0] -= Q
    e1, W = np.linalg.eigh(h1)
    Eg = e0[:n + 1].sum() + e0[:n].sum()
    amp = dets(C[:, :n + 1].T @ W, np.exp(-1j * np.outer(tt, e1))) * np.exp(1j * Eg * tt)
    return -1j * np.exp(1j * np.outer(z, tt)) @ (tw * amp), Eg

def level_dist(n):
    C = np.linalg.eigh(star(*bath_metal(n)))[1]
    x = np.exp(2j * np.pi * np.arange(32) / 32)
    p = np.r_[0, -np.ones(n), np.ones(n)]
    return (np.fft.fft(x ** (2 * n) * dets(C[:, :n + 1].T, x[:, None] ** p)) / 32).real

def mean_level(n):
    eps, V = bath_metal(n)
    C = np.linalg.eigh(star(eps, V))[1]
    occ = (C[:, :n + 1] ** 2).sum(1) + (C[:, :n] ** 2).sum(1)
    return 2 * n - occ[1:n + 1].sum() + occ[n + 1:].sum(), eps[n:].min()

b3 = bath_metal(3)
r = core(*b3, 0.0, Q_MET, 12, zm)
G3, E3 = det_green(star(*b3), Q_MET, zm)
assert np.abs(r['G'] - G3).max() < 1e-5 and abs(r['Eg'] - E3) < 1e-9
assert np.allclose(level_dist(3)[:len(r['plev'])], r['plev'], atol=1e-8)
print(f"metal n=3 full CI dim {r['dim']}: max|G - G_det| = {np.abs(r['G']-G3).max():.1e} 1/eV")
Gref = det_green(star(*bath_metal(40)), Q_MET, zm)[0]
chain = np.diag(np.full(100, D / 2), 1); chain = chain + chain.T
cdev = rel(det_green(chain, Q_MET, zm)[0], Gref)
assert cdev < 1e-2
print(f"metal n=40 star vs 101-site chain: rel. deviation {cdev:.1e}")
ipk = np.argmax(-Gref.imag)
print(f"metal peak w = {zm[ipk].real:.3f} eV (grid 0.025 eV), A = {-Gref[ipk].imag/np.pi:.4f} 1/eV")
Gd = {n: det_green(star(*bath_metal(n)), Q_MET, zm) for n in (2, 4, 5, 8, 16)}
berr = [rel(Gd[n][0], Gref) for n in (2, 4, 8, 16)]
assert all(np.diff(berr) < 0) and berr[-1] < 1e-2
print("metal bath error n=2,4,8,16:", row(berr))
rk = [core(*bath_metal(5), 0.0, Q_MET, K, zm) for K in (2, 4, 6)]
kerr = [rel(x['G'], Gd[5][0]) for x in rk]
dE = [x['Eg'] - Gd[5][1] for x in rk]
assert all(np.diff(kerr) < 0) and all(np.diff(dE) < 0) and dE[-1] > 0
print("metal n=5 K=2,4,6 dims:", [x['dim'] for x in rk])
print("metal n=5 spectral error K=2,4,6:", row(kerr))
print("metal n=5 Eg(K)-Eg eV:", row(dE))
r8 = core(*bath_metal(8), 0.0, Q_MET, 4, zm)
k8 = rel(r8['G'], Gd[8][0])
assert k8 > berr[2]
print(f"metal n=8 K=4 dim {r8['dim']}, M={len(r8['a'])}: truncation error {k8:.2e}")
ml = {n: mean_level(n) for n in (4, 16, 64, 128)}
slope = (ml[128][0] - ml[64][0]) / np.log(ml[64][1] / ml[128][1])
assert abs(slope / (4 / np.pi ** 2) - 1) < 0.02
print("metal eps_min eV n=4,16,64,128:", row([ml[n][1] for n in ml]))
print("metal <level> n=4,16,64,128:", row([ml[n][0] for n in ml], '.4f'))
print(f"slope vs ln(1/eps_min) = {slope:.4f}, 4/pi^2 = {4/np.pi**2:.4f}")
pk = [level_dist(n)[:5].sum() for n in (4, 16, 64)]
assert all(np.diff(pk) < 0)
print("metal weight in level<=4, n=4,16,64:", row(pk, '.4f'))

# Mott insulator: K scan, n scan
bi = bath_ins(5, U_INS)
ri = [core(*bi, U_INS, Q_INS, K, zi) for K in range(1, 7)]
ke = [rel(x['G'], ri[-1]['G']) for x in ri[:-1]]
de = [x['Eg'] - ri[-1]['Eg'] for x in ri[:-1]]
assert ke[4] < ke[2] < ke[0] and ke[4] < 2e-3
assert all(np.diff(de) < 0) and de[-1] > -1e-10
print("ins n=5 K=1..6 dims:", [x['dim'] for x in ri])
print("ins n=5 spectral error K=1..5 vs 6:", row(ke))
print("ins n=5 Eg(K)-Eg(6) eV:", row(de))
print("ins n=5 K=6 weights level 0..4:", row(ri[-1]['plev'][:5]))
ns = (2, 4, 8, 10, 16, 24)
rn = {n: core(*bath_ins(n, U_INS), U_INS, Q_INS, 3, zi) for n in ns}
ne = [rel(rn[n]['G'], rn[24]['G']) for n in ns[:-1]]
assert ne[4] < ne[2] < ne[0] and ne[4] < 5e-3
print("ins K=3 n=2,4,8,10,16,24 dims:", [rn[n]['dim'] for n in ns])
print("ins K=3 Lanczos steps:", [len(rn[n]['a']) for n in ns])
print("ins bath error n=2,4,8,10,16 vs 24:", row(ne))
ic = np.argmin(abs(zi.real - (U_INS - 2 * Q_INS)))
pe = [abs(rn[n]['G'][ic] - rn[24]['G'][ic]) for n in (8, 16)]
grate = np.log(pe[0] / pe[1]) / 8
assert abs(grate / (2 * np.log(rho)) - 1) < 0.15
print(f"ins |dG| at w={zi[ic].real:.1f} eV, n=8,16: {row(pe)} 1/eV, rate {grate:.3f}")
assert abs(rn[8]['mean'] - rn[24]['mean']) < 1e-6
print("ins <level> n=4,8,24:", row([rn[n]['mean'] for n in (4, 8, 24)], '.6f'))
r4 = core(*bath_ins(10, U_INS), U_INS, Q_INS, 4, zi)
k34 = rel(rn[10]['G'], r4['G'])
assert k34 < 2e-2
print(f"ins n=10 K=3 vs K=4 (dim {r4['dim']}): rel. deviation {k34:.2e}")

def lines(x):
    e, S = eigh_tridiagonal(x['a'], x['b'][:-1])
    w = S[0] ** 2
    e0 = e[np.argmax(w)]
    near = abs(e - e0) < 0.07
    return (w[near] @ e[near]) / w[near].sum(), w[near].sum(), w[e <= e0 - 0.07].sum(), w[e >= e0 + 0.07].sum()

x = rn[24]
pos, wm, ws, wh = lines(x)
assert np.allclose(lines(rn[16]), lines(x), atol=1e-2)
for y in (x, ri[0], r8):
    Q = Q_MET if y is r8 else Q_INS
    assert abs(y['a'][0] + Q * y['nd']) < 1e-7 and abs(y['b'][0] ** 2 - Q * Q * y['var']) < 1e-7
Eb = x['Eg'] - 2 * bath_ins(24, U_INS)[0][:24].sum() + U_INS / 2
print(f"ins n=24 K=3 hybridization energy of g = {Eb:.5f} eV")
print(f"ins <n_d> = {x['nd']:.6f}, var(n_d) = {x['var']:.5f}")
print(f"ins first moment = {x['a'][0]:.4f} eV = {x['a'][0]/HA:.5f} Ha, variance = {x['b'][0]**2:.4f} eV^2")
print(f"ins main line w = {pos:.4f} eV = {pos/HA:.5f} Ha, weight {wm:.4f}")
print(f"ins weight below main line {ws:.4f}, above {wh:.4f}")
print(f"ins A(w={zi[ic].real:.1f} eV) = {-x['G'][ic].imag/np.pi:.4f} 1/eV, max A = {(-x['G'].imag).max()/np.pi:.4f} 1/eV")
print("OK")
```

Output:

```
D = 1.0 eV, t^2 = 0.25 eV^2, Gamma = 0.2 eV
metal U = 0 eV, Q = 1.0 eV; insulator U = 4.0 eV, Q = 5.0 eV
half band n=3: moment errors m=5, m=6 = 9.1e-16, 1.42e-04 eV^m
rho = 1.2198, 2 ln rho = 0.3974, rate seen in Delta_n = 0.3961
n=2 full, M=8: max error 0.007, max bound 0.275 1/eV
DMFT defect (eta=0.5 eV): U=200 eV 5.21e-04, U=4.0 eV 0.013
metal n=3 full CI dim 1225: max|G - G_det| = 3.0e-07 1/eV
metal n=40 star vs 101-site chain: rel. deviation 7.9e-04
metal peak w = -1.525 eV (grid 0.025 eV), A = 0.8694 1/eV
metal bath error n=2,4,8,16: 1.05e-01 1.08e-02 8.34e-04 6.01e-05
metal n=5 K=2,4,6 dims: [86, 1761, 14161]
metal n=5 spectral error K=2,4,6: 2.80e-01 2.29e-02 3.15e-04
metal n=5 Eg(K)-Eg eV: 1.01e-01 7.09e-03 6.18e-05
metal n=8 K=4 dim 10929, M=91: truncation error 3.22e-02
metal eps_min eV n=4,16,64,128: 6.52e-02 5.21e-03 3.46e-04 8.74e-05
metal <level> n=4,16,64,128: 1.6154 2.6582 3.7586 4.3164
slope vs ln(1/eps_min) = 0.4053, 4/pi^2 = 0.4053
metal weight in level<=4, n=4,16,64: 0.9953 0.9140 0.6923
ins n=5 K=1..6 dims: [11, 86, 436, 1761, 5461, 14161]
ins n=5 spectral error K=1..5 vs 6: 3.45e-02 2.24e-04 2.48e-06 3.67e-08 1.16e-08
ins n=5 Eg(K)-Eg(6) eV: 1.59e-03 2.20e-05 1.07e-07 7.58e-11 2.49e-14
ins n=5 K=6 weights level 0..4: 9.83e-01 1.64e-02 4.52e-04 3.01e-06 1.49e-08
ins K=3 n=2,4,8,10,16,24 dims: [37, 233, 1681, 3221, 12833, 42673]
ins K=3 Lanczos steps: [27, 88, 149, 154, 176, 187]
ins bath error n=2,4,8,10,16 vs 24: 8.51e-02 2.94e-02 5.11e-03 2.08e-03 1.85e-04
ins |dG| at w=-6.0 eV, n=8,16: 1.72e-02 7.04e-04 1/eV, rate 0.399
ins <level> n=4,8,24: 0.017346 0.017346 0.017346
ins n=10 K=3 vs K=4 (dim 26271): rel. deviation 1.27e-06
ins n=24 K=3 hybridization energy of g = -0.06409 eV
ins <n_d> = 1.000000, var(n_d) = 0.01644
ins first moment = -5.0000 eV = -0.18375 Ha, variance = 0.4109 eV^2
ins main line w = -4.8114 eV = -0.17682 Ha, weight 0.7537
ins weight below main line 0.2433, above 0.0030
ins A(w=-6.0 eV) = 0.1312 1/eV, max A = 1.2398 1/eV
OK
```
